# Spin Seebeck Signal of an Easy-Axis Antiferromagnet: Two Opposing Magnon Currents: a numerical check

```python
# RESULT UNDER TEST
# An easy-axis antiferromagnet with equal sublattice coupling to a metal injects
# a spin current odd in the axial field: zero at zero field, then linear.
# In linear spin-wave theory, per pair of interface spins and per kelvin of
# magnon-electron difference:
#   I = P * < W_beta F((eps-h)/kT) - W_alpha F((eps+h)/kT) >
#   F(x) = (x/2)^2/sinh(x/2)^2,  eps = sqrt(A^2 - B^2 gamma^2)
#   A = z J S + d, B = z J S, h = g muB field, d = anisotropy energy
#   equal coupling: W_alpha = W_beta = A/eps
#   P = pi S (j rho)^2 kB/hbar, j = interface exchange, rho = metal density of
#   states per spin and site.  alpha has spin -1, beta has spin +1, where spin
#   is counted along the magnetic moment.  Energies in meV unless stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

meV = const.e * 1e-3
KB = const.k / meV
MUB = const.physical_constants["Bohr magneton"][0] / meV


def F(x):
    return (x / 2 / np.sinh(x / 2))**2


def minus_dF(x):
    return F(x) * (1 / np.tanh(x / 2) - 2 / x)


def bose(e, kt):
    return 1 / np.expm1(e / kt)


# ---------- exact many-body golden rule for small spin clusters ----------
def cluster_current(S, signs, bonds, J, K, stag, h, Tm, Te, channels):
    """Spin per time into the metal; each channel is a vector of site couplings."""
    m = np.arange(S, -S - 1, -1)
    sz1 = np.diag(m)
    sp1 = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    n, dim = len(signs), len(m)

    def place(op, i):
        return np.kron(np.kron(np.eye(dim**i), op), np.eye(dim**(n - 1 - i)))
    sz = [place(sz1, i) for i in range(n)]
    sp = [place(sp1, i) for i in range(n)]
    H = np.zeros_like(sz[0])
    for i, k in bonds:
        flip = sp[i] @ sp[k].T
        H += J * (np.diag(np.diag(sz[i]) * np.diag(sz[k])) + (flip + flip.T) / 2)
    for i in range(n):
        H -= K * np.diag(np.diag(sz[i])**2) + (stag * signs[i] + h) * sz[i]
    E, V = np.linalg.eigh(H)
    p = np.exp(-(E - E[0]) / Tm)
    p /= p.sum()
    y = np.clip((E[None, :] - E[:, None]) / Te, -600, 600)
    small = np.abs(y) < 1e-9
    ysafe = np.where(small, 1.0, y)
    absorb = Te * np.where(small, 1.0, ysafe / (-np.expm1(-ysafe)))
    total = 0.0
    for c in channels:
        lower = sum(c[i] * sp[i].T for i in range(n))
        M = V.T @ lower @ V
        total += np.sum((M**2 - M.T**2) * absorb * p[None, :])
    return total


ring = [(0, 1), (1, 2), (2, 3), (3, 0)]


def ring_current(h, channels, stag=0.2, Tm=0.6, Te=0.5):
    return cluster_current(1, [1, -1, 1, -1], ring, 1.0, 0.3, stag, h, Tm, Te,
                           channels)


local_equal = np.eye(4)
local_unequal = np.diag([1, 0.5, 1, 0.5])
coherent_equal = [np.ones(4)]
r_plus = ring_current(0.01, local_equal)
r_zero = ring_current(0.0, local_equal)
r_uneq = ring_current(0.0, local_unequal)
assert abs(r_plus) > 1e-6
assert abs(r_zero) < 1e-10
assert abs(r_plus + ring_current(-0.01, local_equal)) < 1e-10
assert abs(ring_current(0.005, local_equal) / r_plus - 0.5) < 0.005
assert abs(ring_current(0.0, coherent_equal)) < 1e-10
# field and magnetization without a temperature difference drive nothing
assert abs(ring_current(0.2, local_equal, Tm=0.5)) < 1e-10
# reversing the Neel state reverses only the signal of the unequal interface
assert abs(r_uneq) > 1e-5
assert abs(r_uneq + ring_current(0.0, local_unequal, stag=-0.2)) < 1e-10
assert abs(r_plus - ring_current(0.01, local_equal, stag=-0.2)) < 1e-10

# ---------- spin-wave current against exact large-spin pairs ----------
pair_errors = []
for etaA, etaB, h in [(1.0, 1.0, 0.2), (1.0, 0.5, 0.0)]:
    exact = [cluster_current(S, [1, -1], [(0, 1)], 1 / S, 0.0, 0.5, h, 0.5, 0.4,
                             [[etaA, 0], [0, etaB]]) / (2 * S) for S in (8, 16)]
    e0 = np.sqrt(1.5**2 - 1)
    u2, v2 = (1.5 / e0 + 1) / 2, (1.5 / e0 - 1) / 2
    heat = [e * (bose(e, 0.5) - bose(e, 0.4)) for e in (e0 + h, e0 - h)]
    wave = ((etaB**2 * u2 + etaA**2 * v2) * heat[1]
            - (etaA**2 * u2 + etaB**2 * v2) * heat[0])
    limit = 2 * exact[1] - exact[0]      # removes the 1/S correction
    pair_errors.append(abs(limit / wave - 1))
    assert pair_errors[-1] < 0.03        # remaining corrections are of order 1/S^2

# ---------- electron integral ----------
val = quad(lambda E: expit(-E / 1.3) * expit((E + 2.0) / 1.3), -80, 80,
           limit=200)[0]
assert abs(val / (2.0 * (1 + bose(2.0, 1.3))) - 1) < 1e-7

# ---------- example parameters: rough, in the regime of MnF2 ----------
S, z, J, d, g = 2.5, 8, 0.30, 0.10, 2.0
a_nm, c_nm = 0.49, 0.33
T, dT = 15.0, 0.010
j_int, rho = 10.0, 1.0e-3               # meV, states per meV
kt = KB * T
JS = J * S


def modes(B, d, N=40):
    q = np.cos((np.arange(N) + 0.5) * np.pi / N / 2)**2
    g2 = q[:, None, None] * q[None, :, None] * q[None, None, :]
    A = B + d
    eps = np.sqrt(A**2 - B**2 * g2)
    return eps, A / eps, g2


def slope(kt, B, d, N=40):
    eps, W, _ = modes(B, d, N)
    return 2 * np.mean(W * minus_dF(eps / kt)) / kt


B, A = z * JS, z * JS + d
eps, W, g2 = modes(B, d)
gap = np.sqrt(d * (d + 2 * B))
s0 = slope(kt, B, d)
assert abs(slope(kt, B, d, 60) / s0 - 1) < 1e-4


def branches(h, kt):
    return np.mean(W * F((eps - h) / kt)), np.mean(W * F((eps + h) / kt))


# slope against finite differences of the full occupation formula
hs, Th, Tc = 1e-3, KB * (T + 0.005), KB * (T - 0.005)
full = sum(s * np.mean(W * (eps - s * hs) * (bose(eps - s * hs, Th)
           - bose(eps - s * hs, Tc))) for s in (1, -1)) / (KB * 0.01)
assert abs(full / (s0 * hs) - 1) < 1e-4
# F falls with energy; in linear spin-wave theory hot, equally coupled branches cancel
xs = np.linspace(0.05, 30, 2000)
assert np.all(np.diff(F(xs)) < 0)
assert abs(slope(1000.0, B, d) / (A / (3 * 1000.0**2)) - 1) < 1e-3


# ---------- real-space Bogoliubov diagonalization ----------
def bogoliubov(M):
    n = len(M) // 2
    K = np.linalg.cholesky(M).T
    metric = np.r_[np.ones(n), -np.ones(n)]
    lam, U = np.linalg.eigh((K * metric) @ K.T)
    return lam, np.linalg.solve(K, U * np.sqrt(np.abs(lam)))**2


L, h_test, wA, wB = 4, 0.3, 1.0, 0.6
n = L**3
C = np.zeros((n, n))
for i in range(n):
    r = np.array(np.unravel_index(i, (L, L, L)))
    for shift in np.ndindex(2, 2, 2):
        C[i, np.ravel_multi_index(tuple((r - shift) % L), (L, L, L))] += JS
M = np.block([[(A + h_test) * np.eye(n), C], [C.T, (A - h_test) * np.eye(n)]])
lam, weight = bogoliubov(M)
site_w = wA * weight[:n].sum(0) + wB * weight[n:].sum(0)
real_space = np.sum(-np.sign(lam) * site_w * F(np.abs(lam) / kt)) / n
q = np.cos(np.arange(L) * np.pi / L)**2
e4 = np.sqrt(A**2 - B**2 * np.einsum("i,j,k->ijk", q, q, q)).ravel()
assert np.allclose(np.sort(lam[lam > 0]), np.sort(e4 + h_test), atol=1e-8)
assert np.allclose(np.sort(-lam[lam < 0]), np.sort(e4 - h_test), atol=1e-8)
u2, v2 = (A / e4 + 1) / 2, (A / e4 - 1) / 2
k_space = np.mean((wB * u2 + wA * v2) * F((e4 - h_test) / kt)
                  - (wA * u2 + wB * v2) * F((e4 + h_test) / kt))
assert abs(real_space - k_space) < 1e-8

# ---------- sublattice content of two faces ----------
face110, face001 = [0, 0], [0, 0]
for sub, off in enumerate((0.0, 0.5)):
    for cell in np.ndindex(20, 20, 20):
        x, y, zz = (np.array(cell) - 10) + off
        if x + y == 0 and -8 <= x - y < 8 and -4 <= zz < 4:
            face110[sub] += 1
        if zz == 0 and -4 <= x < 4 and -4 <= y < 4:
            face001[sub] += 1
assert face110[0] == face110[1] > 0 and face001[0] > 0 and face001[1] == 0

# ---------- free (110) surface: layers with two missing neighbours ----------
layers, nk = 16, 12
local = np.zeros(layers)
coord = np.full(layers, 8.0)
coord[[0, -1]] = 6.0
hop = np.eye(layers, k=1) + np.eye(layers, k=-1)
for kp in (np.arange(nk) + 0.5) * np.pi / 2 / nk:
    for kz in (np.arange(nk) + 0.5) * np.pi / nk:
        C = JS * 2 * np.cos(kz / 2) * (2 * np.cos(kp) * np.eye(layers) + hop)
        D = np.diag(JS * coord + d)
        lam, weight = bogoliubov(np.block([[D, C], [C, D]]))
        local += ((weight[:layers] + weight[layers:])
                  @ minus_dF(np.abs(lam) / kt)) / kt / nk**2
assert abs(local[layers // 2] / s0 - 1) < 0.03   # finite slab against bulk

# ---------- spin-flop field by direct energy minimization ----------
h_flop = np.sqrt(d * (2 * B - d))
th = np.linspace(0, np.pi, 721)
t1, t2 = np.meshgrid(th, -th, indexing="ij")


def lowest_is_collinear(h):
    E = (B * np.cos(t1 - t2) - d / 2 * (np.cos(t1)**2 + np.cos(t2)**2)
         - h * (np.cos(t1) + np.cos(t2)))
    return E.min() > -B - d - 1e-9


assert lowest_is_collinear(0.98 * h_flop)
assert not lowest_is_collinear(1.02 * h_flop)

# ---------- numbers for the example ----------
area = np.sqrt(2) * a_nm * c_nm * 1e-18
P = np.pi * S * (j_int * rho)**2 * const.k / const.hbar
to_density = 2 * const.e * P * dT / area        # A/m2 of spin-up minus spin-down
h1 = g * MUB
print(f"spin {S}, neighbours {z}, g factor {g}")
print(f"exchange J = {J:.2f} meV, anisotropy d = {d:.2f} meV")
print(f"B = zJS = {B:.2f} meV, A = zJS + d = {A:.2f} meV")
print(f"lattice a = {a_nm} nm, c = {c_nm} nm; area per pair = {area*1e18:.4f} nm2")
print(f"temperature = {T} K, kT = {kt:.4f} meV, difference = {dT*1e3:.0f} mK")
print(f"interface exchange = {j_int} meV, metal states = {rho*1e3} per eV")
print(f"product j rho = {j_int*rho:.3f}; prefactor P = {P:.4e} per s per K")
print(f"magnon gap = {gap:.4f} meV, band top = {A:.2f} meV")
print(f"Zeeman energy at 1 T = {h1:.5f} meV, over kT = {h1/kt:.4f}")
print(f"mean-field ordering temperature = {z*J*S*(S+1)/3/KB:.1f} K")
print(f"sites A,B in sampled (110) plane: {face110}; (001) plane: {face001}")
print(f"conversion: average of 1 gives {to_density:.4e} A/m2")
for field in (0.0, 1.0):
    b, al = branches(field * h1, kt)
    print(f"{field:.0f} T: beta average {b:.6f}, alpha {al:.6f}, net {b-al:.6f}")
    print(f"{field:.0f} T: beta {b*to_density:+.2f}, alpha {-al*to_density:+.2f} A/m2")
print(f"slope of average = {s0:.6f} per meV = {s0*h1:.6f} per T")
print(f"MAIN RESULT: spin-current slope = {s0*h1*to_density:.3f} A/m2 per T")
print(f"MAIN RESULT converted = {s0*h1*to_density*1e-4:.4e} A/cm2 per T")
for field in (1, 2, 4, 8):
    b, al = branches(field * h1, kt)
    lin = s0 * h1 * field
    print(f"{field} T: current {(b-al)*to_density:.3f} A/m2, "
          f"linear law {lin*to_density:.3f}, excess {100*((b-al)/lin-1):.3f} %")
for temp in (5, 10, 15, 25):
    print(f"linear spin-wave slope at {temp} K = {slope(KB*temp,B,d)*h1*to_density:.3f} A/m2 per T")
imb = 0.01
offset = -2 * imb * np.mean(F(eps / kt))
print(f"imbalance (etaA2-etaB2)/(etaA2+etaB2) = {imb}")
print(f"its zero-field current = {offset*to_density:.3f} A/m2")
print(f"field giving an equal linear signal = {abs(offset)/(s0*h1):.4f} T")
print(f"spin-flop field = {h_flop/h1:.3f} T, beta softening = {gap/h1:.3f} T")
print(f"free-surface slope / bulk slope = {local[0]/s0:.3f}")
print(f"mid-slab slope / bulk slope = {local[layers//2]/s0:.4f}")
occ = bose(eps, kt)
n_th = np.mean(W * occ)
cut = np.mean(occ * (A - B * g2) / eps) / S
s_int = slope(kt, B * (1 - cut), d * (1 - 2 * n_th / (S - 0.5)))
print(f"thermal spin deviation per site = {n_th:.5f}")
print(f"thermal exchange reduction = {100*cut:.3f} %")
print(f"partial slope change (equal sublattice deviations, bare interface coupling) = {100*(s_int/s0-1):.2f} %")
M_sub = g * const.physical_constants["Bohr magneton"][0] * S / (a_nm**2*c_nm*1e-27)
dip = const.mu_0 * M_sub * g * MUB
print(f"dipolar energy scale = {dip:.4f} meV, comparable to d; over exchange-enhanced gap = {dip/gap:.4f}")
G_int = (2 * const.e**2 * np.pi * S * (j_int * rho)**2 / const.hbar / area
         * 2 * np.mean(W * F(eps / kt) / (eps / kt)))
sigma, lam_nm = 5e6, 1.5
G_metal = sigma / (2 * lam_nm * 1e-9)
print(f"rough metal: conductivity {sigma:.1e} S/m, spin length {lam_nm} nm")
print(f"backflow ratio interface/metal conductance = {G_int/G_metal:.3e}")
print(f"spin-wave against exact pairs: errors {100*pair_errors[0]:.2f} %, "
      f"{100*pair_errors[1]:.2f} %")
print(f"exact ring: current {r_zero:.1e} at h=0, {r_plus:.4e} at h=0.01 (units of J)")
print(f"exact ring, unequal coupling, h=0: {r_uneq:.4e} (units of J)")
print("no test failed")
```

Running it gives:

```
spin 2.5, neighbours 8, g factor 2.0
exchange J = 0.30 meV, anisotropy d = 0.10 meV
B = zJS = 6.00 meV, A = zJS + d = 6.10 meV
lattice a = 0.49 nm, c = 0.33 nm; area per pair = 0.2287 nm2
temperature = 15.0 K, kT = 1.2926 meV, difference = 10 mK
interface exchange = 10.0 meV, metal states = 1.0 per eV
product j rho = 0.010; prefactor P = 1.0282e+08 per s per K
magnon gap = 1.1000 meV, band top = 6.10 meV
Zeeman energy at 1 T = 0.11577 meV, over kT = 0.0896
mean-field ordering temperature = 81.2 K
sites A,B in sampled (110) plane: [64, 64]; (001) plane: [64, 0]
conversion: average of 1 gives 1.4408e+06 A/m2
0 T: beta average 0.305569, alpha 0.305569, net 0.000000
0 T: beta +440271.92, alpha -440271.92 A/m2
1 T: beta average 0.319995, alpha 0.291606, net 0.028389
1 T: beta +461058.17, alpha -420154.81 A/m2
slope of average = 0.245222 per meV = 0.028389 per T
MAIN RESULT: spin-current slope = 40903.409 A/m2 per T
MAIN RESULT converted = 4.0903e+00 A/cm2 per T
1 T: current 40903.360 A/m2, linear law 40903.409, excess -0.000 %
2 T: current 81806.358 A/m2, linear law 81806.819, excess -0.001 %
4 T: current 163607.926 A/m2, linear law 163613.637, excess -0.003 %
8 T: current 327117.282 A/m2, linear law 327227.274, excess -0.034 %
linear spin-wave slope at 5 K = 4065.355 A/m2 per T
linear spin-wave slope at 10 K = 23266.948 A/m2 per T
linear spin-wave slope at 15 K = 40903.409 A/m2 per T
linear spin-wave slope at 25 K = 38126.519 A/m2 per T
imbalance (etaA2-etaB2)/(etaA2+etaB2) = 0.01
its zero-field current = -7317.456 A/m2
field giving an equal linear signal = 0.1789 T
spin-flop field = 9.423 T, beta softening = 9.502 T
free-surface slope / bulk slope = 1.450
mid-slab slope / bulk slope = 1.0000
thermal spin deviation per site = 0.02659
thermal exchange reduction = 0.519 %
partial slope change (equal sublattice deviations, bare interface coupling) = 0.94 %
dipolar energy scale = 0.0851 meV, comparable to d; over exchange-enhanced gap = 0.0774
rough metal: conductivity 5.0e+06 S/m, spin length 1.5 nm
backflow ratio interface/metal conductance = 1.747e-04
spin-wave against exact pairs: errors 0.22 %, 0.03 %
exact ring: current 1.2e-16 at h=0, 1.9403e-03 at h=0.01 (units of J)
exact ring, unequal coupling, h=0: -5.4831e-02 (units of J)
no test failed
```
